\section*{Spin injection through a selective barrier and the conductivity mismatch}

The polarization of a current is a ratio of two currents, so in linear response it can depend on resistances only through their ratios. Consider a ferromagnet F filling $x<0$, a nonmagnetic conductor N filling $x>0$, and a thin interface at $x=0$. Each conductor has a resistivity $\rho$ and a length $l$ over which a difference between the spin channels dies out. If $x$ is measured in units of $l$ within each conductor, a resistivity enters only as the resistance of a slab of unit area and thickness $l$, that is, as
\begin{equation}
r_F=\rho_F l_F,\qquad r_N=\rho_N l_N .
\end{equation}
These have the dimension of resistance times area, as does the interface resistance $r_b$. The polarization $P$ of the current entering N is therefore a function of the ratios of $r_F$, $r_N$ and $r_b$, and of two dimensionless asymmetries: $\beta$ for the bulk of F and $\gamma$ for the interface. Interchanging the names of the two spin channels reverses $P$, $\beta$ and $\gamma$ together and leaves the resistances alone, so $P$ is odd under a joint reversal of $\beta$ and $\gamma$. If neither F nor the interface distinguishes the spins, $P=0$. This argument leaves open how the two asymmetries are weighted, which requires the transport equations.

Let the magnetization be collinear, so that the current divides into an up channel, marked $+$, and a down channel, marked $-$. Let $J_\pm$ be the conventional current densities along $x$, with
\begin{equation}
J=J_++J_-,\qquad J_S=J_+-J_-,\qquad P=\frac{J_S(0)}{J},
\end{equation}
so that $J_\pm=(J\pm J_S)/2$. The electrochemical potentials $V_\pm$ are expressed in volts: an electron in channel $\pm$ has the electrochemical energy $-eV_\pm$. The channel resistivities are
\begin{equation}
\rho_\pm=2\rho_F(1\mp\beta)\ \text{in F},\qquad \rho_\pm=2\rho_N\ \text{in N},
\end{equation}
and the interface has channel resistances, times area,
\begin{equation}
r_\pm=2r_b(1\mp\gamma),
\end{equation}
with $|\beta|<1$ and $|\gamma|<1$. For $\beta>0$ the up channel is the better conductor in F. Since $1/\rho_\pm$ is proportional to $1\pm\beta$ after multiplication by $1-\beta^2$, $\beta$ is the difference of the two channel conductivities divided by their sum, and $\gamma$ has the same meaning for the interface conductances. The parameter $\rho_F$ is not the resistivity measured on a bulk sample. With the channels in parallel that resistivity is
\begin{equation}
\rho_{\rm m}=\frac{\rho_+\rho_-}{\rho_++\rho_-}
=\frac{4\rho_F^2(1-\beta^2)}{4\rho_F}=\rho_F(1-\beta^2).
\label{meas}
\end{equation}
In N, two channels of $2\rho_N$ in parallel give $\rho_N$ itself.

In linear response and steady state, each channel obeys Ohm's law, and spin flips transfer current between channels at a rate proportional to the difference of their potentials:
\begin{equation}
\frac{dV_\pm}{dx}=-\rho_\pm J_\pm,\qquad
\frac{dJ_\pm}{dx}=\mp G\,(V_+-V_-).
\label{ohm}
\end{equation}
Here $G>0$ is a spin-flip conductance per unit volume, with its own value in each conductor. A channel at the higher potential loses current to the other. Adding the two balance equations gives $dJ/dx=0$, so $J$ is the same everywhere.

Define the splitting $D=V_+-V_-$. Differentiating Ohm's law and inserting the balance equations gives
\begin{equation}
V_+''=-\rho_+J_+'=\rho_+GD,\qquad V_-''=-\rho_-J_-'=-\rho_-GD .
\end{equation}
Their difference is
\begin{equation}
D''=\frac{D}{l^2},\qquad \frac1{l^2}=(\rho_++\rho_-)G .
\label{diff}
\end{equation}
This defines the spin diffusion length. The sum $\rho_++\rho_-$ is $4\rho_F$ in F and $4\rho_N$ in N.

The spin current follows from the first derivative of $D$. In F,
\begin{align}
D'&=-\rho_+J_++\rho_-J_-\nonumber\\
&=-\rho_F\left[(1-\beta)(J+J_S)-(1+\beta)(J-J_S)\right]\nonumber\\
&=-2\rho_F(J_S-\beta J).
\end{align}
In the bracket the terms $J$ and $\beta J_S$ cancel, while $J_S$ and $-\beta J$ appear twice. Solving for $J_S$, and setting $\beta=0$ and $\rho_F\to\rho_N$ for the other side,
\begin{equation}
J_S=\beta J-\frac{D'}{2\rho_F}\ \text{in F},\qquad
J_S=-\frac{D'}{2\rho_N}\ \text{in N}.
\label{js}
\end{equation}
Deep in F the splitting vanishes and the polarization is $\beta$; deep in N it is zero.

Take both conductors to be much thicker than their spin diffusion lengths. The solutions of (\ref{diff}) that stay finite are $D=D(0^-)e^{x/l_F}$ in F and $D=D(0^+)e^{-x/l_N}$ in N. Their slopes at the interface are $D(0^-)/l_F$ and $-D(0^+)/l_N$, so (\ref{js}) gives
\begin{equation}
D(0^-)=2r_F\,[\beta J-J_S(0^-)],\qquad D(0^+)=2r_N\,J_S(0^+).
\label{sides}
\end{equation}

If no spins flip at the interface, each channel current is continuous there, and hence so is $J_S$; its common value is $PJ$. Each channel loses the voltage $V_\pm(0^-)-V_\pm(0^+)=r_\pm J_\pm$. Subtracting the down equation from the up equation gives
\begin{align}
D(0^-)-D(0^+)&=r_+J_+-r_-J_-\nonumber\\
&=r_b\left[(1-\gamma)(1+P)-(1+\gamma)(1-P)\right]J\nonumber\\
&=2r_b(P-\gamma)J .
\label{jump}
\end{align}
Inserting (\ref{sides}) and dividing by $2J$,
\begin{equation}
r_F(\beta-P)-r_NP=r_b(P-\gamma).
\end{equation}
Collecting the terms in $P$ on one side gives $\beta r_F+\gamma r_b=P(r_F+r_N+r_b)$, and therefore
\begin{equation}
P=\frac{\beta r_F+\gamma r_b}{r_F+r_N+r_b}.
\label{main}
\end{equation}
At fixed $r_F$, $r_N$ and $r_b$ this is linear in $\beta$ and $\gamma$, consistent with the required odd symmetry. In N, (\ref{js}) makes $J_S$ proportional to $D$, so the polarization at depth $x$ is $Pe^{-x/l_N}$.

The sign of $J$ drops out of $P$, but not out of the splitting. For $J>0$ the electrons, being negative, move from N into F. If $P>0$, (\ref{sides}) then gives $V_+>V_-$ in N, so the up electrons there have the lower electrochemical energy: they have been extracted. For $J<0$ electrons move from F into N and the splitting reverses, which is an accumulation of up electrons. In linear response both directions have the same $P$.

Equation (\ref{main}) can also be read as a simple circuit. Connect in series, for each spin, the resistances $2r_F(1\mp\beta)$, $2r_b(1\mp\gamma)$ and $2r_N$, and join the two branches at both ends. The totals are
\begin{equation}
R_\pm=2(r_F+r_b+r_N)\mp2(\beta r_F+\gamma r_b).
\end{equation}
Equal voltage on the branches requires $R_+(1+P)=R_-(1-P)$, or $P=(R_--R_+)/(R_-+R_+)$, which is (\ref{main}). The circuit also reproduces the splittings (\ref{sides}), because a slab one diffusion length thick, without flips inside but with its channels joined at the far end, has the same relation between splitting and spin current as the semi-infinite conductor. A layer therefore influences the polarization according to its share of the total spin resistance.

Without an interface resistance,
\begin{equation}
P_0=\frac{\beta r_F}{r_F+r_N}.
\label{bare}
\end{equation}
When $r_N\gg r_F$ this is approximately $\beta r_F/r_N$, which is small however well polarized the bulk current may be, as long as $r_F$ itself stays small. The reason lies in the splittings. To carry a polarization $P$ into N requires a splitting $2r_NPJ$. With $r_b=0$ the potentials are continuous, so F must have the same splitting at its surface. But F supplies $2r_F(\beta-P)J$, which for $\beta>0$, $P\ge0$ and $J>0$ is at most $2r_F\beta J$. The two can agree only at a small $P$.

The missing polarization is lost inside F. Integrating the balance equation for $J_+$ over F, from the bulk value $(1+\beta)J/2$ to the interface value $(1+P)J/2$, gives the net current transferred from up to down by spin flips:
\begin{equation}
\int_{-\infty}^{0}GD\,dx=\frac{(\beta-P)J}{2},\qquad
\int_{0}^{\infty}GD\,dx=\frac{PJ}{2}.
\label{flips}
\end{equation}
The second integral is the corresponding result for N, where $J_+$ falls from $(1+P)J/2$ to $J/2$. The sum is $\beta J/2$ whatever the interface does, provided it flips no spins. The interface thus determines where the polarization is lost, not the net amount transferred by flips in F and N together. At a bare, strongly mismatched contact nearly all of it occurs in F, within a few $l_F$ of the interface.

The name conductivity mismatch is slightly misleading, since the products $\rho l$ are compared, not the conductivities. At fixed $\rho_N$, a longer diffusion length in N raises $r_N$ and lowers $P_0$. By (\ref{flips}), a steady spin current into N must be matched by flips there; when flips are rare, a larger splitting is needed to sustain them.

To see what the barrier changes, write $S=r_F+r_N+r_b$ and use $\beta r_F=P_0(r_F+r_N)=P_0(S-r_b)$ in (\ref{main}):
\begin{equation}
P=\frac{P_0(S-r_b)+\gamma r_b}{S}
=P_0+(\gamma-P_0)\,\frac{r_b}{r_F+r_N+r_b}.
\label{cure}
\end{equation}
The last fraction rises steadily from 0 to 1 as $r_b$ grows. A barrier therefore raises $P$ if $\gamma>P_0$ and lowers it if $\gamma<P_0$. Half of the full change is reached at $r_b=r_F+r_N$, and for $r_b\gg r_F+r_N$ the polarization tends to $\gamma$. In that limit the voltage across the barrier is nearly equal for both spins, and the channel currents divide in proportion to its conductances.

Resistance alone is not a cure. With $\gamma=0$ and $\beta>0$, (\ref{main}) becomes $\beta r_F/S$, which falls as $r_b$ increases. If $\gamma$ and $\beta$ have opposite signs, the two contributions compete, and $P$ vanishes where $\gamma r_b=-\beta r_F$. The useful property is a spin-dependent resistance comparable with $r_N$. By (\ref{jump}), such a barrier allows the splitting to jump: N can have the large splitting it needs while that of F remains small.

For a numerical case, take round model parameters. Let F have $\rho_F=1.0\times10^{-7}\,\Omega\,$m, $l_F=10$ nm and $\beta=0.5$, and let N have $\rho_N=1.0\times10^{-4}\,\Omega\,$m and $l_N=1\,\mu$m, as a semiconductor-like conductor. Then
\begin{equation}
r_F=10^{-7}\times10^{-8}=10^{-15}\,\Omega\,{\rm m}^2,\qquad
r_N=10^{-4}\times10^{-6}=10^{-10}\,\Omega\,{\rm m}^2 .
\end{equation}
The ratio $r_N/r_F$ is $10^5$, and (\ref{bare}) gives $P_0\approx0.5\times10^{-5}=5.0\times10^{-6}$. At $J=1.0\times10^7$ A/m$^2$ the splitting at the bare interface is $2r_NP_0J=10$ nV. The case $r_b=0$ is an idealization. Even without a Schottky barrier, the finite carrier density of a semiconductor of this resistivity gives a contact a resistance of roughly $10^{-13}$ to $10^{-11}\,\Omega\,$m$^2$, far above $r_F$, so an interface asymmetry as small as $\gamma\approx\beta r_F/r_b$, of order $10^{-4}$ to $10^{-2}$, already contributes as much as the bulk of F.

A metallic N with resistivity $2.0\times10^{-8}\,\Omega\,$m and diffusion length 500 nm shows why $\rho l$ matters. It conducts better than F, whose measured resistivity by (\ref{meas}) is $7.5\times10^{-8}\,\Omega\,$m. Its spin resistance is nevertheless $10^{-14}\,\Omega\,$m$^2$, ten times $r_F$, because its diffusion length is fifty times longer. The polarization without a barrier is $0.5/11=0.045$, well below $\beta$, though far above the value for the semiconductor-like N. A metallic interface with $r_b$ of the order of $r_F$ and a sizable $\gamma$ would change this number appreciably.

Now insert a barrier with $\gamma=0.6$ between F and the semiconductor-like N. For $r_b=r_N$,
\begin{equation}
P=\frac{0.5\times10^{-15}+0.6\times10^{-10}}{10^{-15}+2\times10^{-10}}=0.300 .
\end{equation}
The term from F is negligible in both numerator and denominator, so the injected polarization comes from the barrier. A barrier a hundred times less resistive gives 0.006, one ten times less resistive 0.055, one ten times more resistive 0.545, and one a hundred times more resistive 0.594. The last tenfold increase buys little polarization, while the voltage across the barrier at the same current grows about tenfold. In the last two cases $P$ exceeds $\beta$: the barrier is more selective than the bulk of F, and by (\ref{flips}) the net spin-flip transfer in F is then opposite in direction to that in N. An unselective barrier with $r_b=r_N$ gives $2.5\times10^{-6}$, half of $P_0$.

The channel voltages at $r_b=r_N$, $\gamma=0.6$ and the same $J$ show the mechanism. They are
\begin{align}
r_+J_+&=r_b(1-\gamma)(1+P)J=10^{-3}\times0.4\times1.3\ {\rm V}=0.52\ {\rm mV},\nonumber\\
r_-J_-&=r_b(1+\gamma)(1-P)J=10^{-3}\times1.6\times0.7\ {\rm V}=1.12\ {\rm mV}.
\end{align}
The down channel loses 0.60 mV more than the up channel. This is the splitting on the N side, $2r_NPJ=2\times10^{-3}\times0.3$ V $=0.60$ mV. On the F side the splitting is $2r_F(\beta-P)J=4$ nV. The barrier thus supplies practically all of the splitting that N requires. One diffusion length into N the polarization has fallen to $0.300/e=0.110$.

Solving (\ref{main}) for the barrier that yields a chosen $P$ gives
\begin{equation}
r_b=\frac{P(r_F+r_N)-\beta r_F}{\gamma-P}.
\end{equation}
For $P=0.5$ the terms in $r_F$ cancel, since $\beta$ is also 0.5, and $r_b=0.5\,r_N/0.1=5.0\times10^{-10}\,\Omega\,$m$^2$. The requirement grows steeply as the target approaches $\gamma$.

Another way to reduce the mismatch is to raise $r_F$ by making F more nearly half-metallic. At fixed measured resistivity and fixed $l_F$, (\ref{meas}) gives $r_F=\rho_{\rm m}l_F/(1-\beta^2)$, which grows without limit as $\beta\to1$. For $\beta$ close to 1, $P_0=0.5$ needs $r_F\approx r_N$, and with $1-\beta^2\approx2(1-\beta)$,
\begin{equation}
1-\beta\approx\frac{\rho_{\rm m}l_F}{2r_N}
=\frac{7.5\times10^{-8}\times10^{-8}}{2\times10^{-10}}=3.75\times10^{-6}.
\end{equation}
Within this model the minority channel would have to be almost completely closed, whereas a barrier achieves the same polarization with $\gamma=0.6$. By (\ref{diff}), keeping $l_F$ fixed while $\rho_F$ grows also requires $G$ in F to fall as $1/\rho_F$. If $G$ stayed fixed instead, $l_F$ would shrink as $\rho_F^{-1/2}$, $r_F$ would grow only as $\rho_F^{1/2}$, and $\beta$ would have to be closer still to 1: formally $1-\beta\approx3.75\times10^{-11}$ with $l_F\approx10^{-13}$ m, far outside the range of a diffusive description.

These results depend on the assumptions made along the way. The local equations (\ref{ohm}) suppose mean free paths short compared with the spin diffusion lengths; for the F chosen here a free-electron estimate gives a majority mean free path of order 10 nm, comparable with $l_F$, so $r_F$ is an estimate of magnitude only. If spins flip at the interface, $J_S$ is discontinuous there and (\ref{main}) no longer holds. If N is not thick, its far end matters. Suppose that at $x=t$ it meets a region where flips are so fast that $D(t)=0$. The solution in N is then
\begin{equation}
D=D(0^+)\,\frac{\sinh[(t-x)/l_N]}{\sinh(t/l_N)},\qquad
D'(0^+)=-\frac{D(0^+)}{l_N}\coth\frac{t}{l_N},
\end{equation}
and (\ref{js}) gives $D(0^+)=2r_N\tanh(t/l_N)\,J_S(0^+)$. Comparison with (\ref{sides}) shows that the only change in the derivation is the replacement
\begin{equation}
r_N\to r_N\tanh(t/l_N).
\end{equation}
For $t\ll l_N$ this becomes $\rho_Nt$, the ordinary resistance of the layer times its area. A thin layer backed by a spin sink has a weaker mismatch, and a less resistive barrier suffices. The opposite end, one that passes no spin current, has $D'(t)=0$; then $D\propto\cosh[(t-x)/l_N]$, $r_N\to r_N\coth(t/l_N)$, and a thin layer has a stronger mismatch.

Linear response also limits the current. In a nondegenerate semiconductor the splitting changes the channel densities by a relative amount of order $D/(k_BT/e)$. Here 0.60 mV is to be compared with 25.85 mV at 300 K, a ratio of about 0.02. The electric field $E$ also drags the spin accumulation along. For a density change $\delta n$, mobility $\mu$ and diffusion constant $\mathcal D$, drift compares with diffusion as
\begin{equation}
\frac{\mu E\,\delta n}{\mathcal D\,\delta n/l_N}=\frac{El_N}{k_BT/e},
\end{equation}
where the Einstein relation $\mathcal D=\mu k_BT/e$ has been used. The field drop over $l_N$ is $\rho_NJl_N=1.0$ mV, so this ratio is about 0.04. Both effects are small at the chosen current, though visible in the third digit: to first order they multiply $r_N$ by $1+El_N/(2k_BT/e)$, with $E$ of the sign of $J$, so that for $r_b=r_N$ the value 0.300 becomes about 0.297 for $J>0$ and 0.303 for $J<0$, and the value 0.110 at $x=l_N$ about 0.107 and 0.114. These are estimates, since silicon or GaAs of this resistivity is only marginally nondegenerate at 300 K. At currents some tens of times larger they are not, and $P$ would then depend on the size and direction of $J$. The barrier must also have constant channel resistances over the voltage across it. At the chosen current this is about 1 mV for $r_b=r_N$, but 6 to 7 mV for $r_b=10r_N$ and 64 to 65 mV for $r_b=100r_N$, where it exceeds $k_BT/e$ and a smaller current may be needed.

The numerical output compares (\ref{main}) with a ladder of resistors: two chains for the spin channels, joined by shunts that represent spin flips, with Kirchhoff's equations solved directly. In 30 cases with random resistances and asymmetries of either sign, the largest absolute difference in $P$ is $2.3\times10^{-6}$, with ladder cells one hundredth of a diffusion length long.

\section*{Computed values}
\begin{verbatim}
INPUTS
rho_F = 1.0e-07 ohm m, l_F = 10 nm, beta = 0.5
rho_N = 1.0e-04 ohm m, l_N = 1 um, gamma = 0.6
metallic N: rho = 2.0e-08 ohm m, l = 500 nm
J = 1.0e+07 A/m^2, T = 300 K
SPIN RESISTANCES
r_F = 1.000e-15 ohm m^2
r_N = 1.000e-10 ohm m^2 (semiconductor-like)
r_N = 1.000e-14 ohm m^2 (metallic)
r_N/r_F = 1.000e+05 (semiconductor-like), 10.00 (metallic)
measured resistivity of F = 7.500e-08 ohm m
NO BARRIER
P, metallic N: formula 0.04545, ladder 0.04545
P0, semiconductor-like N: formula 5.0000e-06, ladder 5.0000e-06
splitting at the interface = 10.000 nV
SELECTIVE BARRIER, semiconductor-like N
r_b = 1.0e-12 ohm m^2: P formula 0.00595, ladder 0.00595
r_b = 1.0e-11 ohm m^2: P formula 0.05455, ladder 0.05455
r_b = 1.0e-10 ohm m^2: P formula 0.30000, ladder 0.30000
r_b = 1.0e-09 ohm m^2: P formula 0.54545, ladder 0.54546
r_b = 1.0e-08 ohm m^2: P formula 0.59406, ladder 0.59406
UNSELECTIVE BARRIER (gamma = 0), r_b = r_N
P: formula 2.5000e-06, ladder 2.5000e-06
BARRIER NEEDED FOR A TARGET
P = 0.5 needs r_b = 5.000e-10 ohm m^2; ladder P 0.50000
HALF-METAL WITHOUT BARRIER, same measured resistivity and l_F
P = 0.5 needs 1 - beta = 3.750e-06; ladder P 0.50000
VOLTAGES AND PROFILE AT r_b = r_N, gamma = 0.6
splitting on the F side = 4.000 nV
splitting on the N side = 0.6000 mV
barrier drop, up channel = 0.5200 mV
barrier drop, down channel = 1.1200 mV
field drop in N over l_N = 1.000 mV
kT/e = 25.85 mV
decay length from ladder: N 1.0000 um, F 10.000 nm
polarization in N at x = l_N: 0.1104
largest |ladder - formula| in 30 random cases = 2.3e-06
\end{verbatim}
